# The Nernst–Planck interdiffusivity of an alloy with conserved vacancies: test program

```python
# Result under test, with vacancy wind neglected: in a binary crystal A-B
# whose vacancies are conserved,
# interdiffusion obeys D_NP = D_A D_B / (x_A D_A + x_B D_B), D_i = Phi * D_i*,
# whereas vacancies in local equilibrium give Darken: x_B D_A + x_A D_B.
# D_i*: tracer diffusivity at the actual vacancy content; Phi: thermodynamic
# factor; x_V: vacancy site fraction; mu_V: vacancy chemical potential;
# k2: sink strength (1/length^2); q: wavenumber of a composition wave.
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.constants import k as k_boltzmann, e as e_charge


def nernst_planck(x, da, db):
    return da * db / (x * da + (1 - x) * db)


def darken(x, da, db):
    return (1 - x) * da + x * db


# ---------- Symbolic difference of the two interdiffusivities ----------
xs, das, dbs = sp.symbols("x d_a d_b", positive=True)
difference = darken(xs, das, dbs) - nernst_planck(xs, das, dbs)
claimed = xs * (1 - xs) * (das - dbs)**2 / (xs * das + (1 - xs) * dbs)
assert sp.simplify(difference - claimed) == 0

# ---------- Nonlinear lattice model: atoms exchange with vacancies ----------
n_sites, w_a, w_b = 24, 1.0, 0.1
phase = 2 * np.pi * np.arange(n_sites) / n_sites
x_start = 0.5 + 0.4 * np.cos(phase)
lattice_q2 = 2 * (1 - np.cos(2 * np.pi / n_sites))
mean_rate = 0.5 * w_a + 0.5 * w_b
d_uniform = w_a * w_b / mean_rate          # per unit mean vacancy fraction
scaled_time = 1 / (d_uniform * lattice_q2)  # time times mean vacancy fraction


def run_exchange(v_mean):
    def rate(t, y):
        a, v = y[:n_sites], y[n_sites:]
        b = 1 - a - v
        a_r, b_r, v_r = np.roll(a, -1), np.roll(b, -1), np.roll(v, -1)
        flux_a = w_a * (a * v_r - a_r * v)
        flux_b = w_b * (b * v_r - b_r * v)
        da = np.roll(flux_a, 1) - flux_a
        db = np.roll(flux_b, 1) - flux_b
        return np.concatenate([da, -da - db])
    y0 = np.concatenate([(1 - v_mean) * x_start, np.full(n_sites, v_mean)])
    sol = solve_ivp(rate, (0, scaled_time / v_mean), y0, method="BDF",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    a, v = sol.y[:n_sites, -1], sol.y[n_sites:, -1]
    return a / (1 - v), v


def run_scalar(diffusivity):
    def rate(t, x):
        x_r = np.roll(x, -1)
        flux = diffusivity(0.5 * (x + x_r)) * (x - x_r)
        return np.roll(flux, 1) - flux
    sol = solve_ivp(rate, (0, scaled_time), x_start, method="BDF",
                    rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[:, -1]


x_predicted = 0.5 + 0.4 * np.exp(-1) * np.cos(phase)
v_large, v_small = 4e-3, 1e-3
x_large, _ = run_exchange(v_large)
x_small, v_profile = run_exchange(v_small)
dev_large = np.max(np.abs(x_large - x_predicted))
dev_small = np.max(np.abs(x_small - x_predicted))
assert dev_small < 5 * v_small and dev_small < 0.5 * dev_large
rate_profile = x_small * w_a + (1 - x_small) * w_b
v_ratio = (v_profile / v_profile.mean()) / (rate_profile / rate_profile.mean())
dev_vacancy = np.max(np.abs(v_ratio - 1))
assert dev_vacancy < 5e-3
x_fixed_v = run_scalar(lambda x: nernst_planck(x, w_a, w_b))
x_darken = run_scalar(lambda x: darken(x, w_a, w_b))
dev_fixed_v = np.max(np.abs(x_fixed_v - x_small))
dev_darken = np.max(np.abs(x_darken - x_small))
assert dev_fixed_v > 0.01 and dev_darken > 0.01

# ---------- Example parameters (rough, silver-gold multilayer regime) -------
temperature = 600.0       # K
x_a = 0.3
tracer_a = 0.010          # nm^2/s
tracer_b = 0.0025         # nm^2/s
mix_energy = -0.16        # eV, mixing energy = mix_energy * x_A * x_B
period = 6.0              # nm
amplitude = 0.02          # modulation of x_A
vacancy_fraction = 1e-9
dislocations = 1e10       # per cm^2
lattice_parameter = 0.408  # nm
misfit = 0.002            # relative lattice change from pure A to pure B
biaxial_modulus = 180.0   # GPa
correlation = 0.78        # tracer correlation factor, fcc, rounded

x_b = 1 - x_a
kt = k_boltzmann * temperature / e_charge
phi = 1 - 2 * x_a * x_b * mix_energy / kt
d_a, d_b = phi * tracer_a, phi * tracer_b
s_tracer = x_a * tracer_a + x_b * tracer_b
d_np = nernst_planck(x_a, d_a, d_b)
d_dk = darken(x_a, d_a, d_b)

# ---------- Relaxation eigenvalues from a three-component free energy -------
# The reference state has mu_V = 0; a term linear in x_V that ensures this
# drops out of the Hessian. Sinks remove sites at a rate proportional to mu_V.
a_s, b_s, w_s = sp.symbols("a b w")
v_s = 1 - a_s - b_s
g_s = (a_s * sp.log(a_s) + b_s * sp.log(b_s) + v_s * sp.log(v_s)
       + w_s * a_s * b_s)
hessian = sp.lambdify((a_s, b_s, w_s), sp.hessian(g_s, (a_s, b_s)), "numpy")
v_test = 1e-6
site = np.array([x_a, x_b]) * (1 - v_test)
h = np.array(hessian(site[0], site[1], mix_energy / kt), dtype=float)
wind = (1 - correlation) / correlation


def relax(sink_ratio, wind_strength=0.0):
    """Slow and fast diffusivity, and d(mu_V/kT)/dx_A of the slow mode."""
    drift = site * np.array([tracer_a, tracer_b])
    mobility = np.diag(drift)
    mobility = mobility + wind_strength * np.outer(drift, drift) / drift.sum()
    mobility = mobility + sink_ratio * drift.sum() * np.outer(site, site)
    values, vectors = np.linalg.eig(mobility @ h)
    slow = np.argmin(values.real)
    mode = vectors[:, slow].real
    response = -(site @ h @ mode) / mode[0]
    return values.real.min(), values.real.max(), response


slow_0, fast_0, response_0 = relax(0.0)
response_np = phi * (tracer_a - tracer_b) / s_tracer
assert abs(slow_0 / d_np - 1) < 1e-4
assert abs(fast_0 * v_test / s_tracer - 1) < 1e-4
for ratio in (0.0, 0.3, 1.0, 10.0):
    slow, _, response = relax(ratio)
    mixed = (d_np + ratio * d_dk) / (1 + ratio)
    assert abs(slow / mixed - 1) < 1e-4
    assert abs(response * (1 + ratio) / response_np - 1) < 1e-3

# Vacancy wind in Manning's approximation: no effect without sinks, an
# increase with ideal sinks. Correlated jumps in a real alloy can deviate from
# both results by several per cent.
slow_wind = relax(0.0, wind)[0]
assert abs(slow_wind / d_np - 1) < 1e-4
bias = (tracer_a - tracer_b) / s_tracer
intrinsic_a = d_a * (1 + wind * x_a * bias)
intrinsic_b = d_b * (1 - wind * x_b * bias)
darken_wind = darken(x_a, intrinsic_a, intrinsic_b)
assert abs(relax(1e4, wind)[0] / darken_wind - 1) < 1e-3
np_misused = nernst_planck(x_a, intrinsic_a, intrinsic_b)

# ---------- Example results and sizes of neglected effects ----------
q = 2 * np.pi / period
time_np, time_dk = 1 / (d_np * q**2), 1 / (d_dk * q**2)
supersaturation = np.exp(response_np * amplitude) - 1
k2 = dislocations * 1e-14                   # nm^-2, order of magnitude
d_sinks = (q**2 * d_np + k2 * d_dk) / (q**2 + k2)
crossover = 2 * np.pi / np.sqrt(k2)
d_vacancy = s_tracer / vacancy_fraction
time_vacancy = 1 / (d_vacancy * q**2)
spacing = lattice_parameter / np.sqrt(3)    # (111) planes
discrete = 2 * (1 - np.cos(q * spacing)) / (q * spacing)**2 - 1
pair_factor = (1 + np.cos(q * spacing)) / 2  # 6 of 12 neighbours in plane
phi_q = 1 - 2 * x_a * x_b * mix_energy * pair_factor / kt
atom_volume = lattice_parameter**3 / 4
curvature = kt * phi / (x_a * x_b * atom_volume) * e_charge * 1e18  # GPa
strain = 2 * misfit**2 * biaxial_modulus / curvature

print("LATTICE TEST (w_A = %.1f, w_B = %.1f, %d sites)" % (w_a, w_b, n_sites))
print("initial x_A range: %.2f to %.2f" % (x_start.min(), x_start.max()))
print("predicted final amplitude of x_A: %.4f" % (0.4 * np.exp(-1)))
print("uniform D / mean x_V (site^2 x rate): %.4f" % d_uniform)
print("max error in x_A at x_V = %.0e: %.2e" % (v_large, dev_large))
print("max error in x_A at x_V = %.0e: %.2e" % (v_small, dev_small))
print("max relative error of vacancy profile: %.2e" % dev_vacancy)
print("max x_A error, NP law at fixed x_V: %.4f" % dev_fixed_v)
print("max x_A error, Darken law at fixed x_V: %.4f" % dev_darken)
print("EXAMPLE INPUTS (rough)")
print("temperature: %.0f K; kT: %.5f eV" % (temperature, kt))
print("x_A: %.2f; x_B: %.2f" % (x_a, x_b))
print("tracer D_A*: %.4f nm^2/s" % tracer_a)
print("tracer D_B*: %.4f nm^2/s" % tracer_b)
print("regular-solution energy: %.2f eV" % mix_energy)
print("period: %.1f nm; amplitude of x_A: %.2f" % (period, amplitude))
print("vacancy fraction: %.0e" % vacancy_fraction)
print("dislocation density: %.0e cm^-2" % dislocations)
print("lattice parameter: %.3f nm" % lattice_parameter)
print("misfit: %.3f; modulus: %.0f GPa" % (misfit, biaxial_modulus))
print("correlation factor: %.2f" % correlation)
print("EXAMPLE RESULTS")
print("thermodynamic factor: %.4f" % phi)
print("D_A: %.5f nm^2/s; D_B: %.5f nm^2/s" % (d_a, d_b))
print("x_A D_A + x_B D_B: %.5f nm^2/s" % (phi * s_tracer))
print("D Nernst-Planck: %.5f nm^2/s = %.3e cm^2/s" % (d_np, d_np * 1e-14))
print("D Darken: %.5f nm^2/s = %.3e cm^2/s" % (d_dk, d_dk * 1e-14))
print("ratio Darken / Nernst-Planck: %.4f" % (d_dk / d_np))
print("slow eigenvalue, no sinks: %.5f nm^2/s" % slow_0)
print("wavenumber q: %.4f nm^-1" % q)
print("decay time Nernst-Planck: %.1f s" % time_np)
print("decay time Darken: %.1f s" % time_dk)
print("d(mu_V/kT)/dx_A: %.4f" % response_np)
print("peak vacancy supersaturation: %.2f %%" % (100 * supersaturation))
print("NEGLECTED EFFECTS")
print("sink strength k2: %.1e nm^-2" % k2)
print("change of D by uniformly spread sinks: %.2e %%" % (100 * (d_sinks / d_np - 1)))
print("crossover period to Darken: %.0f nm" % crossover)
print("vacancy diffusivity: %.2e nm^2/s" % d_vacancy)
print("vacancy transient: %.2e s" % time_vacancy)
print("(111) plane spacing: %.4f nm" % spacing)
print("change of rate, discrete planes: %.2f %%" % (100 * discrete))
print("change of rate, Phi(q): %.2f %%" % (100 * (phi_q / phi - 1)))
print("change of rate, coherency strain: %.3f %%" % (100 * strain))
print("Manning wind change of D Nernst-Planck: %.4f %%"
      % (100 * (slow_wind / slow_0 - 1)))
print("Manning wind change of D Darken: %.2f %%" % (100 * (darken_wind / d_dk - 1)))
print("intrinsic D_A with wind: %.5f nm^2/s" % intrinsic_a)
print("intrinsic D_B with wind: %.5f nm^2/s" % intrinsic_b)
print("error of NP formula fed with these: %.2f %%"
      % (100 * (np_misused / d_np - 1)))
print("PASS")
```

Printed output:

```
LATTICE TEST (w_A = 1.0, w_B = 0.1, 24 sites)
initial x_A range: 0.10 to 0.90
predicted final amplitude of x_A: 0.1472
uniform D / mean x_V (site^2 x rate): 0.1818
max error in x_A at x_V = 4e-03: 1.43e-04
max error in x_A at x_V = 1e-03: 3.55e-05
max relative error of vacancy profile: 1.65e-04
max x_A error, NP law at fixed x_V: 0.0173
max x_A error, Darken law at fixed x_V: 0.1275
EXAMPLE INPUTS (rough)
temperature: 600 K; kT: 0.05170 eV
x_A: 0.30; x_B: 0.70
tracer D_A*: 0.0100 nm^2/s
tracer D_B*: 0.0025 nm^2/s
regular-solution energy: -0.16 eV
period: 6.0 nm; amplitude of x_A: 0.02
vacancy fraction: 1e-09
dislocation density: 1e+10 cm^-2
lattice parameter: 0.408 nm
misfit: 0.002; modulus: 180 GPa
correlation factor: 0.78
EXAMPLE RESULTS
thermodynamic factor: 2.2997
D_A: 0.02300 nm^2/s; D_B: 0.00575 nm^2/s
x_A D_A + x_B D_B: 0.01092 nm^2/s
D Nernst-Planck: 0.01210 nm^2/s = 1.210e-16 cm^2/s
D Darken: 0.01782 nm^2/s = 1.782e-16 cm^2/s
ratio Darken / Nernst-Planck: 1.4725
slow eigenvalue, no sinks: 0.01210 nm^2/s
wavenumber q: 1.0472 nm^-1
decay time Nernst-Planck: 75.3 s
decay time Darken: 51.2 s
d(mu_V/kT)/dx_A: 3.6311
peak vacancy supersaturation: 7.53 %
NEGLECTED EFFECTS
sink strength k2: 1.0e-04 nm^-2
change of D by uniformly spread sinks: 4.31e-03 %
crossover period to Darken: 628 nm
vacancy diffusivity: 4.75e+06 nm^2/s
vacancy transient: 1.92e-07 s
(111) plane spacing: 0.2356 nm
change of rate, discrete planes: -0.51 %
change of rate, Phi(q): -0.86 %
change of rate, coherency strain: 0.027 %
Manning wind change of D Nernst-Planck: 0.0000 %
Manning wind change of D Darken: 9.05 %
intrinsic D_A with wind: 0.02607 nm^2/s
intrinsic D_B with wind: 0.00396 nm^2/s
error of NP formula fed with these: -19.53 %
PASS
```
